# Ideal Characteristic Temperature of a One-Subband Radiative Quantum-Well Laser: verification in Python

```python
"""Ideal characteristic temperature of a one-subband quantum-well laser.

Result under test: with purely radiative recombination and a fixed threshold
gain, J_th is proportional to T, so T0 = 1/(d ln J_th/dT) = T.

Symbols: m_c, m_h in-plane electron and hole masses; m_r reduced mass;
L well width; E_gap transition energy at the subband edges; E_P Kane energy;
g0 gain at full inversion; g_th threshold material gain; A_sp spontaneous
rate of one vertical pair; mu_c, mu_h quasi-Fermi levels measured inward from
the subband edges (eV). Sheet densities are in m^-2 unless converted.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

q, hbar, m0 = const.e, const.hbar, const.m_e
c, eps0 = const.c, const.epsilon_0
kB = const.k / q                                  # eV/K

# Rough typical values for a strained AlGaInAs well near 1310 nm
wavelength = 1310e-9
E_gap = const.h * c / wavelength / q              # eV
L = 7e-9
m_c, m_h = 0.05 * m0, 0.15 * m0
m_r = m_c * m_h / (m_c + m_h)
index, E_P = 3.4, 22.0
g_th = 1500e2                                     # 1/m
T_room = 300.0

# Rough inputs used only to size neglected effects
C_auger, E_auger = 3e-41, 0.060                   # m^6/s at 300 K, eV
E_hole2 = 0.045                                   # eV
line_width = 0.0066                               # eV, sech width parameter
gap_slope = -0.35e-3                              # eV/K
gain_slope = 0.002                                # relative, 1/K
barrier_height, barrier_width = 0.150, 100e-9     # eV, m
barrier_mass, barrier_life = 0.07 * m0, 5e-9      # kg, s

g0 = q**2 * E_P * m_r / (4 * index * c * eps0 * hbar * m0 * E_gap * L)
A_sp = (index * q**2 * (E_P * q) * (E_gap * q)
        / (6 * np.pi * eps0 * hbar**2 * m0 * c**3))

# A fixed wavevector grid, not scaled with temperature
nodes, weights = np.polynomial.legendre.leggauss(400)
k = 1e9 * (nodes + 1)                             # 0 to 2 per nm
wk = 1e9 * weights
E_c = hbar**2 * k**2 / (2 * m_c) / q
E_h = hbar**2 * k**2 / (2 * m_h) / q
E_pair = E_c + E_h
dE_pair = hbar**2 * k / m_r / q * wk


def sheet_density(T, mu, energy):
    return np.sum(wk * k * expit((mu - energy) / (kB * T))) / np.pi


def barrier_electrons(T, mu):
    states = 2 * (barrier_mass * kB * q * T / (2 * np.pi * hbar**2))**1.5
    return barrier_width * states * np.exp((mu - barrier_height) / (kB * T))


def peak_gain(T, mu_c, mu_h, broadened):
    """Peak gain divided by g0."""
    if not broadened:
        return expit(mu_c / (kB * T)) + expit(mu_h / (kB * T)) - 1
    inversion = (expit((mu_c - E_c) / (kB * T))
                 + expit((mu_h - E_h) / (kB * T)) - 1)

    def negative_gain(detuning):
        z = np.clip(np.abs(detuning - E_pair) / line_width, 0, 300)
        line = 1 / (np.pi * line_width * np.cosh(z))
        return -np.sum(dE_pair * line * inversion)

    best = minimize_scalar(negative_gain, bounds=(-0.02, 0.15),
                           method="bounded", options={"xatol": 1e-7})
    return -best.fun


def threshold(T, gain=g_th, effects=()):
    """Solve neutrality and the gain condition; sum recombination over k."""
    gap = E_gap + (gap_slope * (T - T_room) if "gap" in effects else 0.0)
    if "loss" in effects:
        gain = gain * (1 + gain_slope * (T - T_room))
    target = gain / (g0 * E_gap / gap)

    def electrons(mu):
        extra = barrier_electrons(T, mu) if "barrier" in effects else 0.0
        return sheet_density(T, mu, E_c) + extra

    def holes(mu):
        extra = (sheet_density(T, mu - E_hole2, E_h)
                 if "hole2" in effects else 0.0)
        return sheet_density(T, mu, E_h) + extra

    def neutral_hole_level(mu_c):
        total = electrons(mu_c)
        return brentq(lambda mu: holes(mu) / total - 1, -0.6, 0.6)

    def gain_error(mu_c):
        return peak_gain(T, mu_c, neutral_hole_level(mu_c),
                         "broadening" in effects) - target

    mu_c = brentq(gain_error, -0.10, 0.12)
    mu_h = neutral_hole_level(mu_c)
    n, p = sheet_density(T, mu_c, E_c), holes(mu_h)
    rate = A_sp * ((gap + E_pair) / E_gap if "gap" in effects else 1.0)
    pairs = expit((mu_c - E_c) / (kB * T)) * expit((mu_h - E_h) / (kB * T))
    J_rad = q * np.sum(wk * k * rate * pairs) / np.pi
    C_T = C_auger * np.exp(E_auger / kB * (1 / T_room - 1 / T))
    J_aug = q * C_T * n * p * (n + p) / 2 / L**2 if "auger" in effects else 0.0
    n_bar = barrier_electrons(T, mu_c) if "barrier" in effects else 0.0
    J_bar = q * n_bar / barrier_life
    return {"J": J_rad + J_aug + J_bar, "J_rad": J_rad, "J_aug": J_aug,
            "J_bar": J_bar, "n": n, "n_bar": n_bar,
            "mu_c": mu_c, "mu_h": mu_h}


def local_T0(T, gain=g_th, effects=(), step=2.0):
    high = threshold(T + step, gain, effects)["J"]
    low = threshold(T - step, gain, effects)["J"]
    return 2 * step / np.log(high / low)


# Scaled formula: dimensionless levels are found once, at 300 K
def scaled_solution(gain):
    N_c = m_c * kB * q * T_room / (np.pi * hbar**2)
    N_v = m_h * kB * q * T_room / (np.pi * hbar**2)
    n = brentq(lambda s: np.exp(-s) + np.exp(-s * N_c / N_v)
               - 1 + gain / g0, 1e-6, 50) * N_c
    eta_c, eta_h = np.log(np.expm1(n / N_c)), np.log(np.expm1(n / N_v))
    F = quad(lambda x: expit(eta_c - m_r / m_c * x)
             * expit(eta_h - m_r / m_h * x), 0, 80, epsabs=1e-12, limit=200)[0]
    J = q * A_sp * m_r * kB * q * T_room / (np.pi * hbar**2) * F
    return n, J, F, N_c, N_v


# Linear law against independent k sums, for several gains and temperatures
for gain in (0.0, g_th, 2.5 * g_th):
    n_ref, J_ref = scaled_solution(gain)[:2]
    for T in (220.0, 300.0, 380.0):
        direct = threshold(T, gain)
        assert np.isclose(direct["n"], n_ref * T / T_room, rtol=1e-5)
        assert np.isclose(direct["J"], J_ref * T / T_room, rtol=1e-5)
for T in (250.0, 300.0, 350.0):
    assert np.isclose(local_T0(T), T, rtol=2e-4)  # finite-difference error

# Gain falls away from the edge in the unbroadened model
ideal = threshold(T_room)
kT = kB * T_room
inversion = expit((ideal["mu_c"] - E_c) / kT) + expit((ideal["mu_h"] - E_h) / kT) - 1
near = E_pair < 0.3
spectrum = inversion[near] / (E_gap + E_pair[near])
assert np.argmax(spectrum) == 0
assert np.isclose(inversion[0], g_th / g0, atol=1e-3)

# Detailed balance: emission inferred from polarization-averaged gain
joint_states = m_r / (np.pi * hbar**2 * L)
photon_flux_states = index**2 * (E_gap * q)**2 / (np.pi**2 * hbar**3 * c**2)
assert np.isclose(A_sp * joint_states, photon_flux_states * 2 * g0 / 3, rtol=1e-9)

# Dilute limit of the radiative coefficient, from k sums
def dilute_B(T):
    return A_sp * np.pi * hbar**2 / ((m_c + m_h) * kB * q * T)


for T in (250.0, 350.0):
    mu = -0.25
    pairs = expit((mu - E_c) / (kB * T)) * expit((mu - E_h) / (kB * T))
    rate = A_sp * np.sum(wk * k * pairs) / np.pi
    B_sum = rate / (sheet_density(T, mu, E_c) * sheet_density(T, mu, E_h))
    assert np.isclose(B_sum, dilute_B(T), rtol=1e-3)  # residual band filling

B_threshold = ideal["J"] / q / ideal["n"]**2
n_high, n_low = threshold(302.0)["n"], threshold(298.0)["n"]
T0_constant_B = 4.0 / np.log(n_high**2 / n_low**2)
assert np.isclose(T0_constant_B, T_room / 2, rtol=2e-4)

# A fit over a finite interval gives the logarithmic mean temperature
T1, T2 = 293.15, 353.15
T0_interval = (T2 - T1) / np.log(threshold(T2)["J"] / threshold(T1)["J"])
assert np.isclose(T0_interval, (T2 - T1) / np.log(T2 / T1), rtol=1e-4)

# Auger correction formula against finite differences
with_auger = threshold(T_room, effects=("auger",))
share = with_auger["J_aug"] / with_auger["J"]
T0_auger_formula = T_room / (1 + share * (2 + E_auger / kT))
T0_auger = local_T0(T_room, effects=("auger",))
assert np.isclose(T0_auger, T0_auger_formula, rtol=2e-3)

n_ref, J_ref, F, N_c, N_v = scaled_solution(g_th)
A_cm2 = 1e-4


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Wavelength", wavelength * 1e9, "nm")
show("Transition energy", E_gap, "eV")
show("Well width", L * 1e9, "nm")
show("Electron mass", m_c / m0, "m0")
show("Hole mass", m_h / m0, "m0")
show("Reduced mass", m_r / m0, "m0")
show("Refractive index", index)
show("Kane energy", E_P, "eV")
show("Threshold material gain", g_th / 100, "cm^-1")
show("Full-inversion gain g0", g0 / 100, "cm^-1")
show("Gain ratio g_th/g0", g_th / g0)
show("Thermal energy at 300 K", kT * 1e3, "meV")
show("N_c at 300 K", N_c * A_cm2, "cm^-2")
show("N_v at 300 K", N_v * A_cm2, "cm^-2")
show("Threshold sheet density at 300 K", n_ref * A_cm2, "cm^-2")
show("Threshold volume density at 300 K", n_ref / L * 1e-6, "cm^-3")
show("eta_c", ideal["mu_c"] / kT)
show("eta_h", ideal["mu_h"] / kT)
show("Electron edge occupation", expit(ideal["mu_c"] / kT))
show("Hole edge occupation", expit(ideal["mu_h"] / kT))
show("Pair emission rate A", A_sp, "s^-1")
show("Overlap integral F", F)
show("Radiative lifetime n/R at 300 K", q * n_ref / J_ref * 1e9, "ns")
for T in (250.0, 300.0, 350.0):
    show(f"J_th at {T:.0f} K", threshold(T)["J"] * A_cm2, "A/cm^2")
show("Slope J_th/T", J_ref / T_room * A_cm2, "A/(cm^2 K)")
show("Ideal local T0 at 300 K", local_T0(T_room), "K", ".1f")
show("Ideal T0 fitted from 293.15 to 353.15 K", T0_interval, "K", ".1f")
show("T0 if B is wrongly held constant", T0_constant_B, "K", ".1f")
show("Dilute B at 300 K", dilute_B(T_room) * 1e4, "cm^2/s")
show("B at threshold / dilute B", B_threshold / dilute_B(T_room))
show("Input Auger coefficient at 300 K", C_auger * 1e12, "cm^6/s")
show("Input Auger activation energy", E_auger * 1e3, "meV")
show("Auger current at 300 K", with_auger["J_aug"] * A_cm2, "A/cm^2")
show("Auger share of current", share)
show("T0 from Auger formula", T0_auger_formula, "K", ".1f")
with_barrier = threshold(T_room, effects=("barrier",))
print(f"Barrier inputs: {barrier_height*1e3:.0f} meV, {barrier_width*1e9:.0f} nm, "
      f"{barrier_mass/m0:.2f} m0, {barrier_life*1e9:.0f} ns")
show("Barrier/well electron ratio", with_barrier["n_bar"] / with_barrier["n"])
show("Barrier current at 300 K", with_barrier["J_bar"] * A_cm2, "A/cm^2")
show("Input second hole subband spacing", E_hole2 * 1e3, "meV")
show("Input sech line width parameter", line_width * 1e3, "meV")
show("Input gap slope", gap_slope * 1e3, "meV/K")
show("Input relative rise of threshold gain", gain_slope * 100, "%/K")
cases = (("Auger", ("auger",)), ("barrier electrons", ("barrier",)),
         ("second hole subband", ("hole2",)), ("broadening", ("broadening",)),
         ("gap shift and photon energy", ("gap",)),
         ("rising threshold gain", ("loss",)),
         ("all six effects", ("auger", "barrier", "hole2", "broadening",
                              "gap", "loss")))
for name, effects in cases:
    J_case = threshold(T_room, effects=effects)["J"] * A_cm2
    T0_case = local_T0(T_room, effects=effects)
    print(f"With {name}: J_th = {J_case:.2f} A/cm^2, T0 = {T0_case:.1f} K")
print("ALL CHECKS PASSED")
```

Printed output:

```
Wavelength: 1310 nm
Transition energy: 0.9464 eV
Well width: 7 nm
Electron mass: 0.05 m0
Hole mass: 0.15 m0
Reduced mass: 0.0375 m0
Refractive index: 3.4
Kane energy: 22 eV
Threshold material gain: 1500 cm^-1
Full-inversion gain g0: 8396 cm^-1
Gain ratio g_th/g0: 0.1786
Thermal energy at 300 K: 25.85 meV
N_c at 300 K: 5.4e+11 cm^-2
N_v at 300 K: 1.62e+12 cm^-2
Threshold sheet density at 300 K: 8.206e+11 cm^-2
Threshold volume density at 300 K: 1.172e+18 cm^-3
eta_c: 1.273
eta_h: -0.4162
Electron edge occupation: 0.7812
Hole edge occupation: 0.3974
Pair emission rate A: 1.024e+09 s^-1
Overlap integral F: 0.6015
Radiative lifetime n/R at 300 K: 3.29 ns
J_th at 250 K: 33.3 A/cm^2
J_th at 300 K: 39.96 A/cm^2
J_th at 350 K: 46.62 A/cm^2
Slope J_th/T: 0.1332 A/(cm^2 K)
Ideal local T0 at 300 K: 300.0 K
Ideal T0 fitted from 293.15 to 353.15 K: 322.2 K
T0 if B is wrongly held constant: 150.0 K
Dilute B at 300 K: 0.0004741 cm^2/s
B at threshold / dilute B: 0.7814
Input Auger coefficient at 300 K: 3e-29 cm^6/s
Input Auger activation energy: 60 meV
Auger current at 300 K: 5.42 A/cm^2
Auger share of current: 0.1194
T0 from Auger formula: 197.9 K
Barrier inputs: 150 meV, 100 nm, 0.07 m0, 5 ns
Barrier/well electron ratio: 0.05954
Barrier current at 300 K: 1.523 A/cm^2
Input second hole subband spacing: 45 meV
Input sech line width parameter: 6.6 meV
Input gap slope: -0.35 meV/K
Input relative rise of threshold gain: 0.2 %/K
With Auger: J_th = 45.38 A/cm^2, T0 = 197.9 K
With barrier electrons: J_th = 41.54 A/cm^2, T0 = 244.6 K
With second hole subband: J_th = 39.70 A/cm^2, T0 = 303.6 K
With broadening: J_th = 55.21 A/cm^2, T0 = 393.2 K
With gap shift and photon energy: J_th = 41.63 A/cm^2, T0 = 341.6 K
With rising threshold gain: J_th = 39.96 A/cm^2, T0 = 231.3 K
With all six effects: J_th = 72.71 A/cm^2, T0 = 146.8 K
ALL CHECKS PASSED
```
